# Initial ion-matrix sheath after a one-kilovolt step in a plasma

## Problem

A flat electrode borders a plasma of singly charged positive ions and electrons. Near the electrode the ion density is uniform, $n_0=10^{10}\ \mathrm{cm^{-3}}$. The electrode potential is suddenly lowered by $V_0=1000$ V relative to the plasma. The electrons withdraw, while the ions have not yet had time to move.

(a) How thick is the layer that the electrons leave? What are the field at the electrode and the number of uncovered ions per unit area?

(b) The plasma is a BF$_3$ discharge used to dope silicon, with BF$_2^+$ taken as the only ion. The electron temperature is 3 eV and the voltage takes 100 ns to rise, both rough typical values. How far do these facts, and the state of the plasma before the step, change the thickness?

The algebra is in atomic units, where the electron mass, the elementary charge and $\hbar$ are 1 and Poisson's equation for a potential $\phi$ and charge density $\rho$ reads $\phi''=-4\pi\rho$. Temperatures are energies. The coordinate $x$ runs from the electrode, at $x=0$, into the plasma. The potential far inside the plasma is zero, and $U(x)=-\phi(x)\ge 0$ is the depth of the potential below it. The electric field points towards the electrode, with magnitude $F=-dU/dx$.

## A tempting solution

A layer of thickness $s$ holds $n_0s$ bare ions per unit area. Beyond it the plasma is neutral and free of field, so by Gauss's law the field at the electrode is

$$F_w=4\pi n_0s .$$

Voltage is field times distance, hence

$$V_0=F_ws=4\pi n_0s^2,\qquad s=\sqrt{\frac{V_0}{4\pi n_0}} .$$

With $V_0=36.749$ hartree/$e$ and $n_0=1.4818\times10^{-15}\ \mathrm{bohr^{-3}}$,

$$s=\sqrt{\frac{36.749}{4\pi\times1.4818\times10^{-15}}}=4.44\times10^{7}\ \mathrm{bohr},$$

which is 2.35 mm.

## Where it fails

Gauss's law was used correctly, and $F_w$ is indeed the field at the electrode. The fault is in the product $F_ws$, which assumes that this field fills the whole layer. The field vanishes at the edge, so Gauss's law applied between a point $x$ inside the layer and the edge gives a field at $x$ set by the ions between the two:

$$F(x)=4\pi n_0(s-x).$$

The field falls linearly to zero at the edge. The voltage is the area under this line, a triangle and not a rectangle:

$$\int_0^sF\,dx=4\pi n_0\left[sx-\frac{x^2}{2}\right]_0^s=2\pi n_0s^2 .$$

A layer with $4\pi n_0s^2=V_0$ therefore carries the voltage $V_0/2$, here 500 V. It is too thin to hold the applied step.

## Right solution of part (a)

**Why the layer is completely bare.** Take the electrons as cold. They can then rest only where the field vanishes, since any field would push them on. Throughout a region where the field vanishes, Gauss's law requires zero net charge, so the electron density there equals $n_0$. After the electrons have settled, which needs some damping of their motion, for instance by collisions, each region is thus either neutral or empty of electrons. The negative electrode repels electrons, so the empty region lies next to it. Let it end at $x=s_0$.

**The potential.** In the bare layer $\rho=n_0$, so $\phi''=-4\pi n_0$. Since $U=-\phi$,

$$U''=4\pi n_0 .$$

The neutral plasma beyond the edge has neither field nor potential difference, and there is no surface charge at the edge. Both $U$ and $U'$ are therefore continuous there, which gives

$$U(s_0)=0,\qquad U'(s_0)=0 .$$

The first integration, from $x$ to $s_0$, gives

$$U'(s_0)-U'(x)=4\pi n_0(s_0-x)\quad\Rightarrow\quad F(x)=-U'(x)=4\pi n_0(s_0-x),$$

and the second gives

$$U(x)=\int_x^{s_0}F(x')\,dx'=2\pi n_0(s_0-x)^2 .$$

At the electrode $U(0)=V_0$, so

$$\boxed{\,s_0=\sqrt{\frac{V_0}{2\pi n_0}}\,}$$

In SI units Poisson's equation is $U''=en_0/\varepsilon_0$. The constant $4\pi n_0$ is replaced by $en_0/\varepsilon_0$, and $s_0=\sqrt{2\varepsilon_0V_0/(en_0)}$.

**Numbers.**

$$s_0=\sqrt{\frac{36.749}{2\pi\times1.4818\times10^{-15}}}=6.28\times10^{7}\ \mathrm{bohr}=3.32\ \mathrm{mm}.$$

This is $\sqrt2$ times the tempting value. As a test, Poisson's equation was integrated numerically in SI units, and the thickness was varied until the voltage was 1000 V. The root is 3.325 mm, the same as the formula gives to the digits printed.

The field at the electrode is

$$F_w=4\pi n_0s_0=\frac{2V_0}{s_0}=\frac{2\times1000\ \mathrm V}{0.3325\ \mathrm{cm}}=6.0\ \mathrm{kV/cm},$$

where the second form follows from $2\pi n_0s_0^2=V_0$. The uncovered ion content is $n_0s_0=10^{10}\times0.3325=3.3\times10^{9}\ \mathrm{cm^{-2}}$.

**Scaling.** The thickness grows as $\sqrt{V_0/n_0}$. A fourfold voltage doubles it, and a hundredfold lower density makes it ten times larger, about 33 mm. The planar model needs $s_0$ to be small compared with the width of the electrode and with the depth of the plasma, so it fails first in thin plasmas and at high voltage.

## Part (b): warm electrons

Electrons of temperature $T_e$ in equilibrium in the potential have density $n_0e^{-U/T_e}$. With the ions still fixed, Poisson's equation becomes

$$U''=4\pi n_0\left(1-e^{-U/T_e}\right).$$

Multiply by $U'$. The left side is the derivative of $U'^2/2$, and the right side that of $4\pi n_0(U+T_ee^{-U/T_e})$. Integrating from the plasma, where $U=U'=0$, gives

$$\frac{F^2}{2}=4\pi n_0\left[U-T_e\left(1-e^{-U/T_e}\right)\right].$$

The edge is no longer sharp, so a thickness has to be defined. Let $s_q$ be the thickness of a bare layer with the same net charge per unit area, $n_0s_q=F_w/4\pi$. Setting $U=V_0$ at the electrode,

$$s_q=\frac{1}{4\pi n_0}\sqrt{8\pi n_0\left[V_0-T_e(1-e^{-V_0/T_e})\right]}
=s_0\sqrt{1-\frac{T_e}{V_0}\left(1-e^{-V_0/T_e}\right)} .$$

For $V_0\gg T_e$ the exponential is negligible. Here $T_e/V_0=0.003$ and $s_q/s_0=\sqrt{0.997}$, a reduction of 0.15 %. A finite-difference solution of the equation for $U$, at 3 eV and at 0.3 eV, gave $s_q$ in agreement with the formula to within $2\times10^{-5}s_0$.

In the opposite limit, $y=V_0/T_e\ll1$, the expansion $1-e^{-y}\approx y-y^2/2$ turns the root into $\sqrt{y/2}$. With the Debye length $\lambda_D=\sqrt{T_e/(4\pi n_0)}$ one has $s_0=\lambda_D\sqrt{2y}$, so $s_q\approx\lambda_Dy$. The charge is then proportional to the voltage, as in linear screening, and the square-root law no longer holds. The bare-layer picture thus needs $V_0\gg T_e$.

In the example $\lambda_D=0.129$ mm. The electron density reaches half of $n_0$ at 3.30 mm and rises from 10 % to 90 % over 0.44 mm. The edge is blurred by more than a tenth of the thickness, although the total charge hardly changes.

## Part (b): the plasma before the step

**Voltage for any ion profile.** Let the ion density be $n(x)$ in a layer without electrons. Then $F'=-4\pi n$, and integration by parts gives

$$V_0=\int_0^sF\,dx=\big[xF\big]_0^s-\int_0^sxF'\,dx=4\pi\int_0^sn(x)\,x\,dx .$$

The boundary term vanishes because $x=0$ at one end and $F=0$ at the other. Ions close to the electrode contribute little to the voltage, since their field lines cross only a short distance.

**Density at the edge of the old sheath.** Even before the step a thin sheath separates the plasma from the electrode. Let ions enter it with energy $E$, where both densities are $n_s$. After a further potential drop $u$ their speed has grown by the factor $\sqrt{1+u/E}$. Their flux is conserved, so

$$n_i=\frac{n_s}{\sqrt{1+u/E}},\qquad n_e=n_se^{-u/T_e},$$

and for small $u$

$$n_i-n_e\approx n_su\left(\frac1{T_e}-\frac1{2E}\right).$$

If the bracket is negative, $u''=4\pi(n_i-n_e)$ is a negative multiple of $u$, and the potential oscillates where it should fall steadily towards the wall. Hence $E\ge T_e/2$, provided the field at the edge of the sheath is negligible compared with $T_e/\lambda_D$; a finite edge field allows somewhat smaller energies. At equality the first-order term vanishes and the second-order one is $n_s(u/T_e)^2\left(\tfrac32-\tfrac12\right)>0$, so that value is allowed.

Suppose that the ions start at rest in the bulk, fall without collisions and enter with the smallest allowed energy. They have then crossed a potential drop of $T_e/2$, and the electron density, equal to the ion density in this quasi-neutral region, has fallen to $e^{-1/2}=0.607$ of its bulk value. This entry is an idealization that a flat plasma cannot realize exactly. After a drop $u$ the flux, density times speed, would be proportional to $e^{-u/T_e}\sqrt{2u}$, which grows along the way, whereas without births or collisions it would have to stay constant.

This matters for the meaning of $n_0$. If $10^{10}\ \mathrm{cm^{-3}}$ is the density in the layer itself, part (a) stands. If it is the bulk density, the ions in the layer are sparser than $n_0$. Leaving the old sheath aside for the moment, $n(x)\ge e^{-1/2}n_0$ throughout, and the voltage rule gives

$$V_0\ge4\pi e^{-1/2}n_0\frac{s^2}{2}\quad\Rightarrow\quad s\le e^{1/4}s_0=4.27\ \mathrm{mm}.$$

This upper bound lies 28 % above $s_0$. It rests on the entry just described. Collisions make a larger drop necessary for the same entry energy. So does the birth of ions on the way, since these fall through only part of the drop. The density at the edge is then lower still, and the thickness can exceed this bound. Against this, the density recovers away from the edge, so in a plasma only a few times $s_0$ deep the shift is well below 28 %.

**The old sheath itself.** Its ions are sparser than $n_s$. To size this effect alone, keep the density $n_0$ elsewhere and remove every ion from a layer of width $d$ at the electrode:

$$V_0=4\pi n_0\int_d^sx\,dx=2\pi n_0(s^2-d^2)\quad\Rightarrow\quad s^2=s_0^2+d^2 .$$

For an assumed width of five Debye lengths, $d=0.644$ mm, this gives $s=\sqrt{3.325^2+0.644^2}=3.39$ mm, an increase of 1.9 %. Some ions do remain there, which makes the effect smaller. On the other hand, a real sheath has no sharp edge, and its ions are somewhat sparser than $n_s$ beyond this width too. The figure therefore gives only the order of magnitude and is not an upper bound.

**The floating drop.** A surface that draws no net current sits below the edge of its sheath by a voltage $U_f$ at which the electron and ion fluxes balance. Ions of mass $M$ and energy $T_e/2$ have speed $\sqrt{T_e/M}$. Electrons reach the surface if their speed towards it exceeds $\sqrt{2U_f}$, and for a Maxwellian distribution their flux is

$$n_s\int_{\sqrt{2U_f}}^\infty\frac{v\,e^{-v^2/2T_e}}{\sqrt{2\pi T_e}}\,dv=n_s\sqrt{\frac{T_e}{2\pi}}\,e^{-U_f/T_e}.$$

Equating this to $n_s\sqrt{T_e/M}$ gives

$$U_f=T_e\ln\sqrt{\frac{M}{2\pi}},$$

which is about 14 V for BF$_2^+$ at 3 eV. If the 1000 V are counted from such a floating surface and not from the plasma, the sheath carries about 1014 V. Since $s\propto\sqrt V$, the thickness rises by 0.7 %.

## Part (b): ions that move during the rise

Part (a) needs a step that is slow for the electrons and fast for the ions. The two time scales are the inverses of the plasma frequencies: $1/\sqrt{4\pi n_0}=0.177$ ns for electrons, and $1/w=52.9$ ns for ions, with

$$w=\sqrt{\frac{4\pi n_0}{M}} .$$

The electron figure is a local scale. The neutral plasma of depth $L$ behind the edge must shift as a whole, with $\ddot s=(V-2\pi n_0s^2)/L$, whose time scale is $\sqrt{2L/s_0}$ times longer, about 1 ns for $L=5$ cm. Without damping the edge oscillates about its equilibrium position; what follows assumes that this oscillation has died out, also after a "perfect" step. This assumption is a real restriction. After an undamped perfect step the energy integral $\dot s^2/2=(V_0s-2\pi n_0s^3/3)/L$ lets the edge swing out to $\sqrt3\,s_0$. Near $s_0$ the period is about 4 ns for $L=5$ cm, short against a rise of 100 ns. The frequency vanishes as $s\to0$, however, so the start of a ramp sets the edge ringing. Without damping the same equation leaves an amplitude of 4 to 8 % of $s_0$ at the end of the 100 ns ramp, depending on whether it starts from the floating sheath or from $s=0$. A damping rate of $10^7\ \mathrm{s^{-1}}$ leaves 2 to 5 %, and one of $10^8\ \mathrm{s^{-1}}$ about 0.1 % or less. The positions given below are those about which the edge oscillates. For the ions a rise of 100 ns is not fast.

**Equation of motion.** Label each ion by its initial position $x_0$ and let $s(t)$ be the moving edge. As long as ions do not overtake one another, the charge between an ion and the edge remains $n_0(s-x_0)$ per unit area. The ion therefore feels the field $4\pi n_0(s-x_0)$, directed towards the electrode:

$$\ddot x=-w^2(s-x_0).$$

Ions that start nearer to the electrode are pulled harder and earlier, so they stay ahead. Let $a$ be the label of the ion that is just arriving at the electrode. The voltage is

$$V=4\pi n_0\int_a^s(s-x_0)\frac{\partial x}{\partial x_0}\,dx_0=4\pi n_0\int_a^sx\,dx_0,$$

again by parts. The boundary terms vanish because $x=0$ at $x_0=a$ and $s-x_0=0$ at the edge.

**After a perfect step.** At early times replace $s$ by $s_0$ in the force. Then $x=x_0-\tfrac12w^2t^2(s_0-x_0)$. The ions already absorbed have labels up to order $w^2t^2s_0$ and displacements of the same order, so neglecting their loss changes the integral only at order $(wt)^4$. To order $(wt)^2$ the voltage condition is

$$\frac{s_0^2}{2}=\frac{V_0}{4\pi n_0}=\frac{s^2}{2}-\frac{w^2t^2}{2}\,\frac{s_0^2}{2},$$

hence $s^2=s_0^2(1+w^2t^2/2)$ and

$$\frac{s}{s_0}\approx1+\frac{(wt)^2}{4}.$$

The ions move towards the electrode, where they contribute less to the voltage, and the edge must recede to uncover more of them. Thus $s_0$ is the thickness at one moment. A numerical solution of the equations of motion gives a growth of 10 % after 37.6 ns. The early-time law would give $\sqrt{0.4}\times52.9=33$ ns, so the higher orders slow the growth here.

**At the end of a linear ramp.** Let $V=V_0t/t_r$ up to $t=t_r$, and define the total displacement $D=\int_0^s(x_0-x)\,dx_0$. Ions at the edge have zero displacement and zero velocity, so the moving limit adds nothing when $D$ is differentiated twice:

$$\ddot D=w^2\int_0^s(s-x_0)\,dx_0=\frac{w^2s^2}{2}\approx\frac{w^2s_0^2}{2}\,\frac{t}{t_r}.$$

The last form uses the leading result $s^2=s_0^2t/t_r$. Two integrations from rest give $D=w^2s_0^2t^3/(12t_r)$, which is $w^2s_0^2t_r^2/12$ at $t=t_r$. As for the perfect step, the loss of absorbed ions matters only at order $(wt_r)^4$. The voltage condition $s^2/2-D=s_0^2/2$ then gives $s^2=s_0^2(1+w^2t_r^2/6)$, or

$$\frac{s}{s_0}\approx1+\frac{(wt_r)^2}{12}.$$

The coefficient is a third of that found at the same time after a perfect step. During the ramp the edge is still closer to the electrode than $s_0$, so the force on an ion is weaker, and it begins only when the edge has passed the ion.

Both laws were tested against the numerical solution. At $wt=0.2$ the step law predicts a relative growth of 0.0100, and the two agree to within 0.0004. At $wt_r=0.3$ the ramp law predicts 0.0075, and they agree to within 0.0005.

For longer ramps the series is no guide, and the numerical solution is needed:

| Rise time (ns) | Short-ramp law (mm) | Numerical edge (mm) |
|---|---|---|
| 10 | 3.33 | 3.33 |
| 50 | 3.57 | 3.51 |
| 100 | 4.32 | 3.79 |

With the 100 ns rise of the example, the edge stands at 3.79 mm when the full voltage is reached, 14 % beyond $s_0$. The short-ramp law would have predicted 30 %, since $wt_r=1.9$ is no longer small.

## The result beside the real process

In plasma doping, a bias of about a kilovolt and a density of about $10^{10}\ \mathrm{cm^{-3}}$ are plausible rough values, and 3.3 mm is the ideal initial thickness for them. Of the effects estimated here, two matter most. Using the bulk density for the layer shifts the thickness by 28 % if the whole layer has the density $e^{-1/2}n_0$; the actual shift depends on the density profile and can be smaller or larger. The finite rise time shifts it by 14 %. The floating drop shifts it by less than 1 % and the old sheath by a few per cent. The electron temperature shifts $s_q$ and the half-density point by less than 1 %, but blurs the edge over 0.44 mm. Each figure was found with the other effects switched off, so their sum is not a prediction of the combined shift. The oscillation of the edge, several per cent of $s_0$ if it is weakly damped, is left out, and so are collisions, ionization inside the sheath, the drift of the ions before the step, secondary electrons, other ion species (negative ions among them) and the curvature of the field at the wafer edge.

The ion content also shows what the initial layer can supply. A dose of $10^{15}\ \mathrm{cm^{-2}}$, a rough figure for a heavily doped surface layer, would take $10^{15}/(3.3\times10^9)\approx3\times10^5$ pulses if each delivered only the ions first uncovered. These ions need time to reach the electrode, so a pulse of only 50 ns delivers fewer. A pulse many times longer delivers more. At first the edge recedes and uncovers further ions. In pulses of ten microseconds or more, most of the dose comes instead from ions flowing in from the plasma at about the speed $\sqrt{T_e/M}$, which the model with ions at rest leaves out. Its dose cannot be found from $s_0$ alone.

The numerical output below lists the main computed values.

## Computed values

```
INPUTS
voltage step: 1000 V
ion density: 1.0e+10 cm^-3
electron temperature (rough): 3.0 eV
voltage rise time (rough): 100 ns
BF2+ mass: 48.81 u
MATRIX SHEATH
step in atomic units: 36.7493 hartree/e
density in atomic units: 1.4818e-15 bohr^-3
thickness in atomic units: 6.2825e+07 bohr
thickness s0: 3.325 mm
thickness s0: 3.325e+07 angstrom
thickness from Poisson root: 3.325 mm
wall field 2V0/s0: 6.02 kV/cm
uncovered ions n0*s0: 3.32e+09 cm^-2
TIME SCALES
electron time 1/w_e: 0.177 ns
ion time 1/w: 52.9 ns
10% growth after perfect step: 37.6 ns
ELECTRON EDGE
Debye length: 0.129 mm
electron density 50% of n0 at x: 3.299 mm
10%-90% electron edge width: 0.444 mm
EDGE AT END OF LINEAR VOLTAGE RAMP
ramp 10 ns: 3.334 mm
ramp 50 ns: 3.509 mm
ramp 100 ns: 3.789 mm
PLASMA BEFORE THE STEP
sheath-edge/bulk density: 0.607
thickness at that density: 4.269 mm
floating drop: 14.3 V
assumed old sheath, 5 Debye lengths: 0.644 mm
CHANGE OF THICKNESS BY NEGLECTED EFFECTS
presheath depletion (upper bound): +28.40 %
finite voltage rise: +13.98 %
floating drop added to step: +0.71 %
old sheath wholly emptied: +1.86 %
electron temperature: -0.15 %
largest: presheath depletion (upper bound)
```
